# Equilibrium Occupation Covariance of Two Interacting Oxide Traps: test program

```python
"""Equilibrium covariance of two interacting oxide traps.

Result under test: C = <n1 n2> - <n1><n2> = -a b (1-g) / Z^2,
a = exp(-e1/kT), b = exp(-e2/kT), g = exp(-J/kT), Z = 1+a+b+a b g.
n1, n2: trap occupations (0 or 1); e1, e2: levels from the Fermi level;
J: pair interaction (positive = repulsion). C has the sign of -J.
Energies are in meV and lengths in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize
from scipy.special import k0

rng = np.random.default_rng(12345)
KB = const.k / const.e * 1e3                       # meV/K
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e12   # meV nm


def fermi(x, kT):
    return 1 / (1 + np.exp(x / kT))


def cov_formula(e1, e2, J, kT):
    a, b, g = np.exp(-e1 / kT), np.exp(-e2 / kT), np.exp(-J / kT)
    return -a * b * (1 - g) / (1 + a + b + a * b * g) ** 2


def boltzmann(e1, e2, J, kT):
    """Table p[n1, n2] by enumeration of the four states."""
    w = np.array([[np.exp(-(e1 * i + e2 * j + J * i * j) / kT)
                   for j in (0, 1)] for i in (0, 1)])
    return w / w.sum()


def moments(p):
    """Means and covariance from the definition."""
    m1, m2 = p[1].sum(), p[:, 1].sum()
    c = sum(p[i, j] * (i - m1) * (j - m2) for i in (0, 1) for j in (0, 1))
    return m1, m2, c


def flip_rates(state, levels, J, kT, speed, leak=0.0):
    """Rates for changing trap 1 and trap 2; leak = extra escape to gate."""
    out = []
    for i in (0, 1):
        f = fermi(levels[i] + J * state[1 - i], kT)
        out.append(speed[i] * (f if state[i] == 0 else 1 - f + leak))
    return out


def stationary(levels, J, kT, speed, leak=0.0):
    """Stationary solution of the four-state master equation."""
    R = np.zeros((4, 4))
    for s in range(4):
        n = [s // 2, s % 2]
        for i, rate in enumerate(flip_rates(n, levels, J, kT, speed, leak)):
            R[s ^ (2 if i == 0 else 1), s] += rate
            R[s, s] -= rate
    R[3] = 1.0
    return np.linalg.solve(R, np.array([0, 0, 0, 1.0])).reshape(2, 2)


# ---- Covariance, sign, conditional form, response, odds ratio, kinetics
for _ in range(200):
    e1, e2 = rng.uniform(-4, 4, 2)
    J = rng.uniform(0.05, 5) * rng.choice([-1, 1])
    p = boltzmann(e1, e2, J, 1.0)
    m1, m2, c = moments(p)
    assert abs(c - cov_formula(e1, e2, J, 1.0)) < 1e-13
    assert np.sign(c) == -np.sign(J)
    assert abs(p[1, 0] / p[:, 0].sum() - fermi(e1, 1)) < 1e-12
    assert abs(p[1, 1] / p[:, 1].sum() - fermi(e1 + J, 1)) < 1e-12
    cond = m2 * (1 - m2) * (fermi(e1 + J, 1) - fermi(e1, 1))
    assert abs(c - cond) < 1e-13
    h = 1e-4
    slope = (moments(boltzmann(e1, e2 + h, J, 1.0))[0]
             - moments(boltzmann(e1, e2 - h, J, 1.0))[0]) / (2 * h)
    assert abs(c + slope) < 1e-7
    pk = stationary((e1, e2), J, 1.0, rng.uniform(0.2, 5, 2))
    assert abs(moments(pk)[2] - cov_formula(e1, e2, J, 1.0)) < 1e-10
    J_back = -np.log(pk[1, 1] * pk[0, 0] / (pk[1, 0] * pk[0, 1]))
    assert abs(J_back - J) < 1e-7
assert abs(moments(boltzmann(0.7, -0.4, 0.0, 1.0))[2]) < 1e-14

# ---- Strongest anticorrelation at fixed repulsion
for J in (0.5, 2.0, 5.0):
    best = minimize(lambda e: moments(boltzmann(e[0], e[1], J, 1.0))[2],
                    [0.3, -0.2], method="Nelder-Mead",
                    options={"xatol": 1e-7, "fatol": 1e-14, "maxiter": 2000})
    assert abs(best.fun + np.tanh(J / 4) / 4) < 1e-9
    assert np.max(np.abs(best.x + J / 2)) < 1e-3

# ---- Spin microstates are absorbed by a shift of each level
w = np.zeros((2, 2))
for s1 in ("empty", "up", "down"):
    for s2 in ("empty", "up", "down"):
        i, j = int(s1 != "empty"), int(s2 != "empty")
        w[i, j] += np.exp(-(0.6 * i + 0.9 * j + 1.5 * i * j))
c_spin = moments(w / w.sum())[2]
assert abs(c_spin - cov_formula(0.6 - np.log(2), 0.9 - np.log(2),
                                1.5, 1)) < 1e-13

# ---- Acceptor-like (q0=0) and donor-like (q0=1) traps all repel
U = 1.7
for q01 in (0, 1):
    for q02 in (0, 1):
        E = np.array([[0.3 * i - 0.5 * j + U * (q01 - i) * (q02 - j)
                       for j in (0, 1)] for i in (0, 1)])
        p = np.exp(-E) / np.exp(-E).sum()
        ref = cov_formula(E[1, 0] - E[0, 0], E[0, 1] - E[0, 0], U, 1)
        assert abs(moments(p)[2] - ref) < 1e-13 and ref < 0

# ---- Worked example: inputs
T, T_hot = 300.0, 398.0
kT = KB * T
t_ox, depth, sep, side = 5.0, 1.0, 2.0, 50.0
eps_ox, eps_si = 3.9, 11.7
levels = (-20.0, -40.0)
field_MV_cm, barrier_eV, mass_ratio, phonon_eV = 2.0, 3.1, 0.5, 0.6
scale = COULOMB / eps_ox


def image_plane(s, d):
    return 1 / s - 1 / np.hypot(s, 2 * d)


def image_two_planes(s, d, t):
    n = np.arange(-3000, 3001)
    return np.sum(1 / np.hypot(s, 2 * n * t)
                  - 1 / np.hypot(s, 2 * d + 2 * n * t))


def mode_sum(s, d, t):
    """Green function between grounded planes from transverse modes."""
    k = np.arange(1, int(40 * t / (np.pi * s)) + 2) * np.pi / t
    return 4 / t * np.sum(np.sin(k * d) ** 2 * k0(k * s))


assert abs(image_plane(sep, depth) - mode_sum(sep, depth, 400.0)) < 1e-5
assert abs(image_two_planes(sep, depth, t_ox)
           - mode_sum(sep, depth, t_ox)) < 1e-6

# ---- Dielectric silicon without mobile carriers: boundary conditions
k_img = (eps_ox - eps_si) / (eps_ox + eps_si)


def pot_ox(s, z):
    return (1 / np.hypot(s, z - depth) + k_img / np.hypot(s, z + depth)) / eps_ox


def pot_si(s, z):
    return 2 / (eps_ox + eps_si) / np.hypot(s, z - depth)


for s in (0.3, 1.0, 4.0):
    h = 1e-4
    d_ox = eps_ox * (pot_ox(s, h) - pot_ox(s, -h)) / (2 * h)
    d_si = eps_si * (pot_si(s, h) - pot_si(s, -h)) / (2 * h)
    assert abs(pot_ox(s, 0) - pot_si(s, 0)) < 1e-12
    assert abs(d_ox - d_si) < 1e-6

J = scale * image_plane(sep, depth)
J_gate = scale * image_two_planes(sep, depth, t_ox)
J_diel = COULOMB * pot_ox(sep, depth)
p = boltzmann(*levels, J, kT)
m1, m2, C = moments(p)
v1, v2 = m1 * (1 - m1), m2 * (1 - m2)
assert abs(C - cov_formula(*levels, J, kT)) < 1e-13 and C < 0

# ---- Simulated telegraph trace
speed = (1.0, 3.0)
table = {(i, j): flip_rates((i, j), levels, J, kT, speed)
         for i in (0, 1) for j in (0, 1)}
batches, jumps = 100, 3000
dwell = np.zeros((batches, 2, 2))
n = [0, 0]
for q in range(batches):
    waits, picks = rng.exponential(size=jumps), rng.random(jumps)
    for wait, pick in zip(waits, picks):
        r1, r2 = table[(n[0], n[1])]
        dwell[q, n[0], n[1]] += wait / (r1 + r2)
        i = 0 if pick * (r1 + r2) < r1 else 1
        n[i] = 1 - n[i]
p_trace = dwell.sum(axis=0) / dwell.sum()
t1, t2, C_trace = moments(p_trace)
prod = np.array([[(i - t1) * (j - t2) for j in (0, 1)] for i in (0, 1)])
resid = (dwell * (prod - C_trace)).sum(axis=(1, 2))
C_err = resid.std(ddof=1) * np.sqrt(batches) / dwell.sum()
J_trace = -kT * np.log(p_trace[1, 1] * p_trace[0, 0]
                       / (p_trace[1, 0] * p_trace[0, 1]))
assert C_err < 0.005 and abs(C_trace - C) < 5 * C_err
assert abs(J_trace - J) < 3.0       # sampling error of a finite trace

# ---- Threshold-voltage noise, uniform charge-sheet step
cap = eps_ox * const.epsilon_0 * (side * 1e-9) ** 2 / (t_ox * 1e-9)
step = const.e / cap * (1 - depth / t_ox) * 1e3     # mV
shift = step * np.array([[0, 1], [1, 2]])
var_direct = np.sum(p * shift ** 2) - np.sum(p * shift) ** 2
var_ind = step ** 2 * (v1 + v2)
assert abs(var_direct - var_ind - 2 * step ** 2 * C) < 1e-10
assert var_direct < var_ind

# ---- Escape to the gate: WKB ratio times full loss of thermal barrier
drop = field_MV_cm * 0.1                             # eV/nm


def kappa(z):
    phi = (barrier_eV - drop * z) * const.e
    return np.sqrt(2 * mass_ratio * const.m_e * phi) / const.hbar * 1e-9


act_si = 2 * quad(kappa, 0, depth)[0]
act_gate = 2 * quad(kappa, depth, t_ox)[0]
wkb_ratio = np.exp(act_si - act_gate)
leak = wkb_ratio * np.exp(phonon_eV * 1e3 / kT)
C_leak = moments(stationary(levels, J, kT, speed, leak))[2]
C_leak10 = moments(stationary(levels, J, kT, speed, 0.1))[2]
assert abs(C_leak / C - 1) < 0.01

# ---- Coherent tunnelling between the traps
hop = (barrier_eV - drop * depth) * 1e3 * np.exp(-kappa(depth) * sep)
H = np.diag([0, levels[1], levels[0], sum(levels) + J]).astype(float)
H[1, 2] = H[2, 1] = hop
rho = np.diag(expm(-H / kT))
C_hop = moments((rho / rho.sum()).reshape(2, 2))[2]
assert abs(C_hop / C - 1) < 1e-3


# ---- Pooling over a Gaussian drift common to both levels
def pooled(sigma):
    x = np.linspace(-8, 8, 4001)
    wt = np.exp(-x ** 2 / 2)
    wt /= wt.sum()
    a = np.exp(-(levels[0] - sigma * x) / kT)
    b = np.exp(-(levels[1] - sigma * x) / kT)
    both = a * b * np.exp(-J / kT)
    Z = 1 + a + b + both
    o1, o2, o12 = (a + both) / Z, (b + both) / Z, both / Z
    total = wt @ o12 - (wt @ o1) * (wt @ o2)
    within = wt @ cov_formula(levels[0] - sigma * x,
                              levels[1] - sigma * x, J, kT)
    between = wt @ ((o1 - wt @ o1) * (o2 - wt @ o2))
    return total, within, between


sigma0 = brentq(lambda s: pooled(s)[0], 1.0, 500.0)
for s in (0.5 * sigma0, sigma0, 2 * sigma0):
    total, within, between = pooled(s)
    assert abs(total - within - between) < 1e-12
    assert within < 0 < between
assert pooled(0.5 * sigma0)[0] < 0 < pooled(2 * sigma0)[0]

# ---- Printed numbers
print(f"temperature = {T:.0f} K; kT = {kT:.3f} meV")
print(f"oxide thickness = {t_ox:.1f} nm; gate side = {side:.0f} nm")
print(f"trap depth = {depth:.1f} nm; trap separation = {sep:.1f} nm")
print(f"relative permittivity: SiO2 {eps_ox}, Si {eps_si}")
print(f"levels e1, e2 = {levels[0]:.0f}, {levels[1]:.0f} meV")
print(f"e^2/(4 pi eps0 eps_ox) = {scale:.2f} meV nm")
print(f"bare Coulomb energy without image = {scale / sep:.2f} meV")
print(f"J with conducting channel plane = {J:.2f} meV")
print(f"J/kT = {J / kT:.4f}")
print(f"a = {np.exp(-levels[0] / kT):.4f}")
print(f"b = {np.exp(-levels[1] / kT):.4f}")
print(f"g = {np.exp(-J / kT):.4f}")
print(f"a b g = {p[1, 1] / p[0, 0]:.4f}; Z = {1 / p[0, 0]:.4f}")
print(f"p00, p10 = {p[0, 0]:.4f}, {p[1, 0]:.4f}")
print(f"p01, p11 = {p[0, 1]:.4f}, {p[1, 1]:.4f}")
print(f"mean occupations n1, n2 = {m1:.4f}, {m2:.4f}")
print(f"n1 if trap 2 empty = {p[1, 0] / p[:, 0].sum():.4f}")
print(f"n1 if trap 2 filled = {p[1, 1] / p[:, 1].sum():.4f}")
print(f"covariance C = {C:.5f}")
print(f"correlation coefficient = {C / np.sqrt(v1 * v2):.4f}")
print(f"lower bound of C at this J = {-np.tanh(J / (4 * kT)) / 4:.5f}")
print(f"levels at the bound, -J/2 = {-J / 2:.2f} meV")
print(f"trace: number of jumps = {batches * jumps}")
print(f"trace: C = {C_trace:.4f}, standard error {C_err:.4f}")
print(f"trace: J from dwell fractions = {J_trace:.2f} meV")
print(f"threshold step per trap = {step:.3f} mV")
print(f"rms threshold noise = {np.sqrt(var_direct):.3f} mV")
print(f"rms, independent, same means = {np.sqrt(var_ind):.3f} mV")
print("Neglected effects (levels e1, e2 held fixed):")
print(f"gate image included: J = {J_gate:.2f} meV")
print(f"gate image included: C = {cov_formula(*levels, J_gate, kT):.5f}")
print(f"Si without mobile carriers: J = {J_diel:.2f} meV")
print(f"Si without mobile carriers: C = {cov_formula(*levels, J_diel, kT):.5f}")
print(f"at {T_hot:.0f} K, same J: C = "
      f"{cov_formula(*levels, J, KB * T_hot):.5f}")
print(f"oxide field = {field_MV_cm:.1f} MV/cm")
print(f"barrier = {barrier_eV} eV; tunnel mass = {mass_ratio} m_e")
print(f"thermal capture barrier allowed for = {phonon_eV} eV")
print(f"WKB ratio, gate to channel = {wkb_ratio:.1e}")
print(f"gate escape relative to channel rate = {leak:.1e}")
print(f"relative change of C by gate escape = {C_leak / C - 1:.1e}")
print(f"C if gate escape were 0.1 of channel rate = {C_leak10:.5f}")
print(f"tunnel coupling between traps = {hop:.4f} meV")
print(f"relative change of C by that coupling = {C_hop / C - 1:.1e}")
print(f"common level drift (rms) giving zero C = {sigma0:.1f} meV")
print(f"same drift as oxide voltage = {sigma0 * t_ox / depth / 1e3:.3f} V")
print(f"  within-point part there = {pooled(sigma0)[1]:.5f}")
print(f"  between-point part there = {pooled(sigma0)[2]:.5f}")
print("PASS")
```

It prints:

```
temperature = 300 K; kT = 25.852 meV
oxide thickness = 5.0 nm; gate side = 50 nm
trap depth = 1.0 nm; trap separation = 2.0 nm
relative permittivity: SiO2 3.9, Si 11.7
levels e1, e2 = -20, -40 meV
e^2/(4 pi eps0 eps_ox) = 369.22 meV nm
bare Coulomb energy without image = 184.61 meV
J with conducting channel plane = 54.07 meV
J/kT = 2.0916
a = 2.1676
b = 4.6986
g = 0.1235
a b g = 1.2578; Z = 9.1240
p00, p10 = 0.1096, 0.2376
p01, p11 = 0.5150, 0.1379
mean occupations n1, n2 = 0.3754, 0.6528
n1 if trap 2 empty = 0.6843
n1 if trap 2 filled = 0.2112
covariance C = -0.10724
correlation coefficient = -0.4652
lower bound of C at this J = -0.11998
levels at the bound, -J/2 = -27.04 meV
trace: number of jumps = 300000
trace: C = -0.1074, standard error 0.0004
trace: J from dwell fractions = 54.13 meV
threshold step per trap = 7.424 mV
rms threshold noise = 3.687 mV
rms, independent, same means = 5.041 mV
Neglected effects (levels e1, e2 held fixed):
gate image included: J = 50.77 meV
gate image included: C = -0.10133
Si without mobile carriers: J = 119.34 meV
Si without mobile carriers: C = -0.15887
at 398 K, same J: C = -0.08825
oxide field = 2.0 MV/cm
barrier = 3.1 eV; tunnel mass = 0.5 m_e
thermal capture barrier allowed for = 0.6 eV
WKB ratio, gate to channel = 3.7e-15
gate escape relative to channel rate = 4.5e-05
relative change of C by gate escape = -3.8e-05
C if gate escape were 0.1 of channel rate = -0.09812
tunnel coupling between traps = 0.0127 meV
relative change of C by that coupling = 1.2e-07
common level drift (rms) giving zero C = 53.9 meV
same drift as oxide voltage = 0.269 V
  within-point part there = -0.05982
  between-point part there = 0.05982
PASS
```
